\textbf{Question.} An n-type GaAs diode of length $L$ runs in the limited space-charge accumulation (LSA) mode, above its transit frequency. The usual window for $n_0/f$, the ratio of doping to frequency, neglects electron diffusion. Show where this assumption enters, derive the correction and evaluate it.

\textbf{Premises.} The problem is one-dimensional, the doping $n_0$ is uniform, the velocity $v(E)$ follows the field instantly, and fluctuations are small. Here $q>0$, $x$ points along the electron drift, $E$ is the magnitude of the field, which points along $-x$, and $\mu_d=dv/dE$. The diffusion coefficient $D$ is constant.

\medskip
\textbf{(a) Where the assumption enters [6 marks]}

Gauss's law and continuity read
\begin{equation}
\frac{\partial E}{\partial x}=\frac{q(n-n_0)}{\varepsilon},\qquad
\frac{\partial n}{\partial t}+\frac{\partial (nv)}{\partial x}=D\frac{\partial^2 n}{\partial x^2}.
\end{equation}
Put $n=n_0+n_1$ about a uniform field $E(t)$ and keep first-order terms:
\begin{equation}
\frac{\partial n_1}{\partial t}+v\frac{\partial n_1}{\partial x}
=-\frac{qn_0\mu_d}{\varepsilon}\,n_1+D\frac{\partial^2 n_1}{\partial x^2}.
\end{equation}
The assumption deletes the last term. For a component of wavenumber $k$, drift changes the phase, and the amplitude changes over one cycle by the factor
\begin{equation}
\exp\left[-\frac{qn_0}{\varepsilon}\oint\mu_d\,dt-\frac{Dk^2}{f}\right].
\end{equation}

Let $M$ be the cycle average of $\mu_d$. Let $t_n$ be the time per cycle with $\mu_d<0$, and define
\begin{equation}
N=f\int_{\mu_d<0}|\mu_d|\,dt,\qquad \phi=ft_n .
\end{equation}
Two limits are imposed: a net decay exponent of at least $S$ per cycle, and a growth exponent of at most $G$ over the interval $t_n$. With $M>0$ and $D=0$ they give
\begin{equation}
\frac{\varepsilon S}{qM}\le\frac{n_0}{f}\le\frac{\varepsilon G}{qN}.
\end{equation}
For a given waveform, $L$ does not appear. The mode also needs a negative conductance at the fundamental.

\medskip
\textbf{(b) The correction [6 marks]}

Take fluctuations periodic over $L$. A periodic field perturbation requires zero mean charge, so $k=2\pi m/L$ with $m\ge1$. Diffusion adds $Dk^2/f$ to the decay exponent and subtracts $\phi Dk^2/f$ from the growth exponent. Both changes help stability and increase with $m$, so $m=1$ sets the limits. With
\begin{equation}
\Delta=\frac{4\pi^2D}{fL^2}<S,
\end{equation}
the window becomes
\begin{equation}
\frac{\varepsilon (S-\Delta)}{qM}\le\frac{n_0}{f}\le\frac{\varepsilon (G+\phi\Delta)}{qN}.
\end{equation}
The lower limit falls by the fraction $\Delta/S$ and the upper limit rises by the fraction $\phi\Delta/G$. The window now depends on length through $fL^2$. The uniform field carries no diffusion current, so the conductance condition is unchanged.

\medskip
\textbf{(c) Size in the diode [8 marks]}

The static dielectric constant is 12.87 (300 K, compiled value, Rakita 2019). The model velocity curve is
\begin{equation}
v=\frac{\mu_0E+v_s z^4}{1+z^4},\qquad z=\frac{E}{E_c},
\end{equation}
with assumed $\mu_0=$ 8000 cm$^2$/(V\,s), $v_s=$ 10⁷ cm/s and $E_c=$ 4 kV/cm. Hence
\begin{equation}
\mu_d=\frac{\mu_0(1-3z^4)+4(v_s/E_c)z^3}{(1+z^4)^2},
\end{equation}
which changes sign at 3.56 kV/cm.

The field is $E=E_0+E_1\cos\theta$, $\theta=2\pi ft$, with assumed $E_0=$ 10 kV/cm and $E_1=$ 8 kV/cm. Further assumed values are $f=$ 10 GHz, $L=$ 100 $\mu$m, $n_0=$ 3 × 10¹⁴ cm$^{-3}$, $D=$ 200 cm$^2$/s, $S=$ 1 and $G=$ 5.

Integration over the cycle gives $M=$ 435 cm$^2$/(V\,s), $N=$ 526 cm$^2$/(V\,s) and $\phi=$ 0.798. The in-phase velocity amplitude,
\begin{equation}
v_1=\frac{1}{\pi}\int_0^{2\pi}v\cos\theta\,d\theta ,
\end{equation}
is −4.81 × 10⁶ cm/s. It is negative, so the fundamental conductance is negative. The mean velocity divided by $L$ is 1.38 GHz, below $f$.

The correction parameter is $\Delta=$ 0.00790. The limits on $n_0/f$, in s\,cm$^{-3}$, are:

\begin{center}
\begin{tabular}{lll}
 & lower limit & upper limit\\
\hline
without diffusion & 1.634 × 10⁴ & 6.755 × 10⁴\\
with diffusion & 1.621 × 10⁴ & 6.763 × 10⁴\\
\end{tabular}
\end{center}

The lower limit falls by 0.79\,\% and the upper rises by 0.13\,\%. The chosen $n_0/f=$ 3.00 × 10⁴ s\,cm$^{-3}$ lies inside both windows.

The correction grows as the wavelength $\lambda$ shrinks. Diffusion alone supplies the decay exponent $S$ at
\begin{equation}
\lambda_c=2\pi\sqrt{\frac{D}{fS}},
\end{equation}
which is 8.89 $\mu$m here. With $M>0$, components shorter than $\lambda_c$ meet the decay condition at any doping.

\textbf{Answer.} In this model diode, diffusion makes the window depend on length, but shifts each limit by less than one per cent.